# Why manganese cannot form its barrier by reducing silica to pure silicon: a program that tests the result

```python
"""Result under test: 2 Mn + SiO2 -> 2 MnO + Si (pure solids) is uphill,
cost = 2 Gf(MnO) - Gf(SiO2) > 0. A barrier needs extra oxygen or a Si sink.
Gf: formation free energy, eV per formula unit, O2 gas at 1 bar as reference.
mu_O: oxygen potential per atom relative to half an O2 molecule at 1 bar.
w: excess energy of Si dissolved in Cu relative to pure Si.
Thermochemical inputs are rough, rounded values; w is a model parameter.
Independent checks: linear programming over phases, and direct minimization
of the free energy of a finite alloy film and of a closed gas."""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog

mp.mp.dps = 60
kB = const.k / const.e
T = 673.0
kT = kB * T
H = {"MnO": -4.0, "SiO2": -9.4, "Cu2O": -1.7, "H2O": -2.5}       # eV
S = {"Mn": 3.8, "Si": 2.3, "O2": 25.0, "MnO": 7.2, "SiO2": 5.0,  # k_B
     "Cu": 4.0, "Cu2O": 11.0, "H2": 16.0, "H2O": 23.0}
elements = {"MnO": {"Mn": 1, "O2": 0.5}, "SiO2": {"Si": 1, "O2": 1},
            "Cu2O": {"Cu": 2, "O2": 0.5}, "H2O": {"H2": 1, "O2": 0.5}}


def Gf(name, temp=T):
    entropy = S[name] - sum(n * S[e] for e, n in elements[name].items())
    return H[name] - temp * kB * entropy


def reaction_cost(temp=T):
    return 2 * Gf("MnO", temp) - Gf("SiO2", temp)


cost = reaction_cost()
dH = 2 * H["MnO"] - H["SiO2"]
dS = 2 * S["MnO"] + S["Si"] - 2 * S["Mn"] - S["SiO2"]
T_cross = dH / (kB * dS)
# Oxygen cancels: formation energies must agree with the direct balance.
assert abs(cost - (dH - kT * dS)) < 1e-12
assert all(reaction_cost(t) > 0 for t in np.linspace(300, 1200, 91))

# ---- Phase equilibrium by linear programming -------------------------------
e_meta, e_ortho = -0.26, -0.51    # MnSiO3, Mn2SiO4 from the oxides, eV
gM, gS = Gf("MnO"), Gf("SiO2")
basic = {"Mn": (1, 0, 0, 0.0), "Si": (0, 1, 0, 0.0),
         "MnO": (1, 0, 1, gM), "SiO2": (0, 1, 2, gS)}
silicates = {"MnSiO3": (1, 1, 3, gM + gS + e_meta),
             "Mn2SiO4": (2, 1, 4, 2 * gM + gS + e_ortho)}
gas = {"O2": (0, 0, 2, 0.0)}


def equilibrium(phases, totals, mu_O=None):
    """Stable amounts and minimum energy; oxygen is open if mu_O is given."""
    table = np.array(list(phases.values()), float)
    rows = 3 if mu_O is None else 2
    energy = table[:, 3] - (0 if mu_O is None else mu_O) * table[:, 2]
    sol = linprog(energy, A_eq=table[:, :rows].T, b_eq=totals[:rows],
                  method="highs")
    assert sol.status == 0
    return dict(zip(phases, sol.x)), sol.fun


start = (10.0, 5.0, 10.0)         # 10 Mn + 5 SiO2
for extra in ({}, silicates):
    amount, _ = equilibrium({**basic, **gas, **extra}, start)
    assert abs(amount["Mn"] - 10) < 1e-6 and abs(amount["SiO2"] - 5) < 1e-6
    amount, _ = equilibrium({**basic, **gas, **extra}, (10.0, 5.0, 12.0))
    assert abs(amount["Mn"] - 8) < 1e-6 and amount["Si"] < 1e-6

# Oxygen thresholds, and absence of a window where MnO and Si coexist.
mu_MnO, mu_SiO2 = gM, gS / 2
for side in (-1, 1):
    low, _ = equilibrium(basic, (2.0, 1.0), mu_SiO2 + side * 1e-4)
    high, _ = equilibrium(basic, (2.0, 1.0), mu_MnO + side * 1e-4)
    assert (low["SiO2"] > 0.5) == (side > 0)
    assert (high["MnO"] > 0.5) == (side > 0)


def coexist(phases):
    found = []
    for mu in np.linspace(-6, -2, 81):
        n, _ = equilibrium(phases, (2.0, 1.0), mu)
        found.append(n["MnO"] > 0.5 and n["Si"] > 0.5)
    return any(found)


stronger = dict(basic)
stronger["MnO"] = (1, 0, 1, gM - 1.5)   # hypothetical stronger oxide former
assert not coexist(basic)
assert coexist(stronger)
amount, _ = equilibrium({**stronger, **gas}, start)
assert amount["Si"] > 1


def sink_threshold(extra):
    """Least binding of Si in a MnSi phase that makes Mn attack silica."""
    _, unreacted = equilibrium({**basic, **gas, **extra}, start)
    lo, hi = 0.0, 3.0
    for _ in range(30):
        mid = (lo + hi) / 2
        phases = {**basic, **gas, **extra, "MnSi": (1, 1, 0, -mid)}
        _, energy = equilibrium(phases, start)
        if energy < unreacted - 1e-6:
            hi = mid
        else:
            lo = mid
    return hi


cost_silicate = cost + min(2 * e_meta, e_ortho)
threshold_oxide = sink_threshold({})
threshold_silicate = sink_threshold(silicates)
assert abs(threshold_oxide - cost) < 1e-4
assert abs(threshold_silicate - cost_silicate) < 1e-4
assert cost_silicate > 0

# ---- Finite Cu-Mn film -----------------------------------------------------
film, silica, target = 100.0, 200.0, 3.0       # nm
x_Mn, w = 0.05, -0.4
sites = 85.0 * film                            # metal atoms per nm2
v_MnO, v_meta, v_Si, v_Mn, v_glass = 0.022, 0.059, 0.020, 0.012, 0.045  # nm3


def minimum_log(function, lo, hi):
    """Golden-section minimum over the logarithm of a positive variable."""
    lo, hi = mp.mpf(lo), mp.mpf(hi)
    ratio = (mp.sqrt(5) - 1) / 2
    a, b = hi - ratio * (hi - lo), lo + ratio * (hi - lo)
    fa, fb = function(mp.exp(a)), function(mp.exp(b))
    for _ in range(100):
        if fa < fb:
            hi, b, fb = b, a, fa
            a = hi - ratio * (hi - lo)
            fa = function(mp.exp(a))
        else:
            lo, a, fa = a, b, fb
            b = lo + ratio * (hi - lo)
            fb = function(mp.exp(b))
    return float(mp.exp((lo + hi) / 2))


def released_silicon(energy, excess):
    """Si atoms per nm2 dissolved in the film at its free-energy minimum."""
    def free_energy(n_Si):
        n = [sites * (1 - x_Mn), sites * x_Mn - 2 * n_Si, n_Si]
        total = sum(n)
        mixing = sum(k * mp.log(k / total) for k in n)
        return n_Si * (energy + excess) + kT * mixing
    return minimum_log(free_energy, -60, np.log(sites * x_Mn / 2) - 1e-9)


n_oxide = released_silicon(cost, w)
n_silicate = released_silicon(cost + 2 * e_meta, w)
for n, energy in ((n_oxide, cost), (n_silicate, cost + 2 * e_meta)):
    dilute = x_Mn**2 * np.exp(-(energy + w) / kT)
    assert abs(n / sites / dilute - 1) < 0.01   # Mn depletion is neglected
t_oxide = 2 * n_oxide * v_MnO
t_silicate = 2 * n_silicate * v_meta

# Sink strength needed for the target, checked by the film minimization.
n_need = target / (2 * v_MnO)
total_need = sites - n_need
xSi_need = n_need / total_need
xMn_left = (sites * x_Mn - 2 * n_need) / total_need
w_need = -cost + kT * (2 * np.log(xMn_left) - np.log(xSi_need))
assert abs(2 * released_silicon(cost, w_need) * v_MnO / target - 1) < 1e-6

# ---- Extra oxygen ----------------------------------------------------------
torr_per_bar = const.bar / const.torr
mu_alloy = gM - kT * np.log(x_Mn)
p_MnO = np.exp(2 * mu_alloy / kT) * torr_per_bar
p_Cu2O = np.exp(2 * Gf("Cu2O") / kT) * torr_per_bar
assert p_MnO < p_Cu2O
water_energy = gM - Gf("H2O")
water_ratio = np.exp(water_energy / kT) / x_Mn


def gas_energy(left):
    """One mole fraction unit of water, part of it reduced by alloyed Mn."""
    done = 1 - left
    return (done * (water_energy - kT * np.log(x_Mn))
            + kT * (left * mp.log(left) + done * mp.log(done)))


left = minimum_log(gas_energy, -60, -1e-9)
assert abs(left / (1 - left) / water_ratio - 1) < 1e-6
oxygen_need = target / v_MnO
water_weight = 100 * oxygen_need / silica * v_glass * 18.0 / 60.1
assert oxygen_need < sites * x_Mn               # the film holds enough Mn

# ---- Silicide route and neglected effects ----------------------------------
silicide = 0.7                                 # rough MnSi binding, eV
silicide_pure = cost_silicate - silicide
silicide_alloy = silicide_pure - 3 * kT * np.log(x_Mn)
err_cp = abs(quad(lambda t: 2 * kB * (1 - T / t), 298.15, T)[0])
err_round = 2 * 0.05 + 0.05
err_glass = 0.1
dV = 2 * v_MnO + v_Si - 2 * v_Mn - v_glass
err_stress = abs(dV) * 1e-27 * 1e9 / const.e    # 1 GPa
err_mix = 2 * 0.1                              # 0.1 eV per dissolved Mn
err_pure = err_cp + err_round + err_glass + err_stress
err_alloy = err_pure + err_mix
assert err_pure < cost
t_oxide_best = 2 * v_MnO * released_silicon(cost - err_alloy, w)
t_silicate_best = 2 * v_meta * released_silicon(
    cost + 2 * e_meta - err_alloy, w)
assert t_oxide_best < 0.25                     # below about one monolayer
assert t_silicate_best > 1                     # silicate limit is not robust
cost_alloy = cost - 2 * kT * np.log(x_Mn)
interface = 1e-18 / const.e                    # 1 J/m2 in eV/nm2
t_interface = interface * 2 * v_MnO / cost_alloy
err_interface = interface / n_need


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K", ".0f")
show("kT", kT, "eV", ".4f")
print("rough formation enthalpies (eV):", H)
print("rough standard entropies (k_B):", S)
show("reaction enthalpy", dH, "eV", ".2f")
show("reaction entropy", dS, "k_B", ".2f")
show("Gf MnO", gM, "eV")
show("Gf SiO2", gS, "eV")
show("cost of 2Mn+SiO2->2MnO+Si", cost, "eV")
show("same cost", cost * const.e * const.N_A / 1000, "kJ/mol", ".0f")
show("cost at 300 K", reaction_cost(300), "eV")
show("formal sign-change temperature", T_cross, "K", ".0f")
show("mu_O threshold, pure Mn/MnO", mu_MnO, "eV")
show("mu_O threshold, Si/SiO2", mu_SiO2, "eV")
show("rough MnSiO3 energy from oxides", e_meta, "eV", ".2f")
show("rough Mn2SiO4 energy from oxides", e_ortho, "eV", ".2f")
show("cost per Si with silicate", cost_silicate, "eV")
show("sink threshold from phases, MnO", threshold_oxide, "eV")
show("sink threshold from phases, silicate", threshold_silicate, "eV")
print(f"Cu film {film:.0f} nm, silica {silica:.0f} nm, target {target:.0f} nm")
show("Mn atomic fraction", x_Mn, "", ".2f")
show("metal atoms in film", sites, "per nm2", ".0f")
print(f"volumes MnO {v_MnO}, MnSiO3 {v_meta}, SiO2 glass {v_glass} nm3")
show("model excess energy w of Si in Cu", w, "eV", ".2f")
show("cost with Mn in Cu, pure Si product", cost_alloy, "eV")
show("Si fraction, MnO route", n_oxide / sites, "", ".2e")
show("MnO thickness, Si dissolved in Cu", t_oxide, "nm", ".2e")
show("Si fraction, silicate route", n_silicate / sites, "", ".2e")
show("MnSiO3 thickness, Si dissolved in Cu", t_silicate, "nm", ".2e")
show("Si fraction needed for target", xSi_need, "", ".4f")
show("Mn fraction left at target", xMn_left, "", ".4f")
show("w needed for target", w_need, "eV")
show("O2 pressure threshold, Mn in Cu", p_MnO, "Torr", ".1e")
show("O2 pressure threshold, Cu2O", p_Cu2O, "Torr", ".1e")
show("Mn+H2O->MnO+H2, pure Mn", water_energy, "eV")
show("threshold p(H2O)/p(H2), Mn in Cu", water_ratio, "", ".1e")
show("oxygen atoms needed for target", oxygen_need, "per nm2", ".0f")
show("water needed in silica", water_weight, "percent of weight", ".2f")
show("rough MnSi binding", silicide, "eV", ".2f")
show("silicate + silicide, pure Mn", silicide_pure, "eV")
show("silicate + silicide, Mn in Cu", silicide_alloy, "eV")
show("neglected: heat capacity mismatch 2 k_B", err_cp, "eV")
show("neglected: rounding of enthalpies", err_round, "eV")
show("neglected: rough glass energy", err_glass, "eV")
show("neglected: stress of 1 GPa", err_stress, "eV")
show("neglected: non-ideal Mn, two atoms", err_mix, "eV")
show("sum for pure phases", err_pure, "eV")
show("sum for alloy", err_alloy, "eV")
show("MnO thickness, all errors helping", t_oxide_best, "nm", ".2e")
show("MnSiO3 thickness, cost lowered by sum for alloy", t_silicate_best, "nm", ".2f")
show("interface gain 1 J/m2 at target", err_interface, "eV per reaction")
show("MnO thickness paid by 1 J/m2, pure Si product", t_interface, "nm", ".2f")
print("done: every assertion held")
```

It prints:

```
temperature: 673 K
kT: 0.0580 eV
rough formation enthalpies (eV): {'MnO': -4.0, 'SiO2': -9.4, 'Cu2O': -1.7, 'H2O': -2.5}
rough standard entropies (k_B): {'Mn': 3.8, 'Si': 2.3, 'O2': 25.0, 'MnO': 7.2, 'SiO2': 5.0, 'Cu': 4.0, 'Cu2O': 11.0, 'H2': 16.0, 'H2O': 23.0}
reaction enthalpy: 1.40 eV
reaction entropy: 4.10 k_B
Gf MnO: -3.472 eV
Gf SiO2: -8.107 eV
cost of 2Mn+SiO2->2MnO+Si: 1.162 eV
same cost: 112 kJ/mol
cost at 300 K: 1.294 eV
formal sign-change temperature: 3963 K
mu_O threshold, pure Mn/MnO: -3.472 eV
mu_O threshold, Si/SiO2: -4.053 eV
rough MnSiO3 energy from oxides: -0.26 eV
rough Mn2SiO4 energy from oxides: -0.51 eV
cost per Si with silicate: 0.642 eV
sink threshold from phases, MnO: 1.162 eV
sink threshold from phases, silicate: 0.642 eV
Cu film 100 nm, silica 200 nm, target 3 nm
Mn atomic fraction: 0.05
metal atoms in film: 8500 per nm2
volumes MnO 0.022, MnSiO3 0.059, SiO2 glass 0.045 nm3
model excess energy w of Si in Cu: -0.40 eV
cost with Mn in Cu, pure Si product: 1.510 eV
Si fraction, MnO route: 4.90e-09
MnO thickness, Si dissolved in Cu: 1.83e-06 nm
Si fraction, silicate route: 3.83e-05
MnSiO3 thickness, Si dissolved in Cu: 3.84e-02 nm
Si fraction needed for target: 0.0081
Mn fraction left at target: 0.0342
w needed for target: -1.274 eV
O2 pressure threshold, Mn in Cu: 3.0e-47 Torr
O2 pressure threshold, Cu2O: 4.6e-15 Torr
Mn+H2O->MnO+H2, pure Mn: -1.291 eV
threshold p(H2O)/p(H2), Mn in Cu: 4.3e-09
oxygen atoms needed for target: 136 per nm2
water needed in silica: 0.92 percent of weight
rough MnSi binding: 0.70 eV
silicate + silicide, pure Mn: -0.058 eV
silicate + silicide, Mn in Cu: 0.463 eV
neglected: heat capacity mismatch 2 k_B: 0.030 eV
neglected: rounding of enthalpies: 0.150 eV
neglected: rough glass energy: 0.100 eV
neglected: stress of 1 GPa: 0.031 eV
neglected: non-ideal Mn, two atoms: 0.200 eV
sum for pure phases: 0.311 eV
sum for alloy: 0.511 eV
MnO thickness, all errors helping: 1.23e-02 nm
MnSiO3 thickness, cost lowered by sum for alloy: 18.44 nm
interface gain 1 J/m2 at target: 0.092 eV per reaction
MnO thickness paid by 1 J/m2, pure Si product: 0.18 nm
done: every assertion held
```
